# Detailed balance and transfer coefficients in Marcus–Hush–Chidsey electrode kinetics: a program that tests the result

```python
# Marcus-Hush-Chidsey (MHC) electrode kinetics, Rydberg units (hbar = 1, Ry, bohr).
# Symbols: eps metal level from the Fermi level, f Fermi function, lam reorganization
# energy, eta = e(E - E0) in Ry, Gamma = 2 pi |V|^2 rho, beta = 1/kT,
# x = beta eta, L = beta lam, u = beta eps, y = pi^2/L, gap(q) = U_R - U_O - mu.
# Under test: k_red = <Gamma f(gap)>_O = Gamma int f(eps) G(lam+eta-eps), k_ox likewise;
# k_red/k_ox = exp(-x); alpha_c = -dln k_red/dx = <1-f> = 1/2 + (x-<u>)/(2L);
# alpha_c(0) = 1/2; slope c = (1-<u^2>/(2L))/(2L) = <t^2> over exp(-L t^2) sech(pi t);
# 0 < c < min(1/4, 1/(2L)); large-L series of c and k0; cases where 1/2 or balance fail.
import numpy as np, sympy as sp, mpmath as mp
from scipy.special import expit, logsumexp
from scipy.constants import k as kB, hbar, physical_constants as pc

Ry_J = pc['Rydberg constant times hc in J'][0]
Ry_eV = pc['Rydberg constant times hc in eV'][0]
T = 300.0
kT = kB*T/Ry_J
K1, d1, K2, d2, Gamma = 0.02, 1.5, 0.30, 0.5, 1e-8
lam = 0.5*K1*d1**2 + 0.5*K2*d2**2
L0 = lam/kT
flat = lambda u: np.ones_like(u)
w_band = 0.01
sloped = lambda u: 1 + 0.5*np.tanh(u*kT/w_band)

def log_integrand(x, L, sign, band):   # sign +1 reduction, -1 oxidation
    du = 0.02
    n = int((3*L + 12*np.sqrt(2*L) + 80)/du)
    u = du*np.arange(-n, n + 1)
    lg = (-np.logaddexp(0, sign*u) - (L + sign*(x - u))**2/(4*L) + np.log(band(u))
          - 0.5*np.log(4*np.pi*L) + np.log(du))
    return u, lg
def ln_k(x, L, sign=1, band=flat):     # ln(k/Gamma) from the MHC integral
    return logsumexp(log_integrand(x, L, sign, band)[1])
def red_mean(g, x, L, band=flat):      # mean over the reduction integrand
    u, lg = log_integrand(x, L, 1, band)
    w = np.exp(lg - lg.max())
    return (w*g(u)).sum()/w.sum()
d1st = lambda F, x, h=1e-3: (F(x + h) - F(x - h))/(2*h)
d2nd = lambda F, x, h: (F(x + h) - 2*F(x) + F(x - h))/h**2

# Golden-rule filling and emptying: exact dynamics of a level plus a band (kT = 1)
def level_errors(gam, level=1.0, N=800, de=0.05):
    eps = de*(np.arange(N) - (N - 1)/2)
    H = np.diag(np.r_[level, eps])
    H[0, 1:] = H[1:, 0] = np.sqrt(gam*de/(2*np.pi))
    E, C = np.linalg.eigh(H)
    P = np.abs(C @ (C[0]*np.exp(-1j*E/gam)))[1:]**2      # time t = 1/gam
    grow = 1 - np.exp(-1)
    return (P @ expit(-eps) - expit(-level)*grow, P @ expit(eps) - expit(level)*grow)
ea, eb = level_errors(0.1), level_errors(0.05)
assert max(map(abs, ea)) < 0.015 and max(map(abs, eb)) < 0.0075   # error is O(Gamma/kT)
assert 1.7 < ea[0]/eb[0] < 2.3

# Two-mode Boltzmann averages taken from the potential surfaces themselves
q1, q2 = np.meshgrid(np.linspace(-3.5, 5, 600), np.linspace(-1, 1.5, 600), indexing='ij')
UO = 0.5*K1*q1**2 + 0.5*K2*q2**2
UR = 0.5*K1*(q1 - d1)**2 + 0.5*K2*(q2 - d2)**2
pO = np.exp(-UO/kT); pO /= pO.sum()
pR = np.exp(-UR/kT); pR /= pR.sum()
gap0 = (UR - UO)/kT
def bath(x, band=flat, Tel_over_T=1.0):
    g = gap0 + x
    return ((pO*band(g)*expit(-g/Tel_over_T)).sum(), (pR*band(g)*expit(g/Tel_over_T)).sum())
for p, s in ((pO, 1), (pR, -1)):
    m = (p*gap0).sum()
    assert abs(m - s*L0) < 1e-9 and abs((p*(gap0 - m)**2).sum() - 2*L0) < 1e-8
for band in (flat, sloped):
    for x in (-20.0, -2.0, 0.0, 5.0):
        kr, ko = bath(x, band)
        assert abs(np.log(kr) - ln_k(x, L0, 1, band)) < 1e-9
        assert abs(np.log(ko) - ln_k(x, L0, -1, band)) < 1e-9
        assert abs(np.log(kr/ko) + x) < 1e-9
        ac = -d1st(lambda z: np.log(bath(z, band)[0]), x)
        aa = d1st(lambda z: np.log(bath(z, band)[1]), x)
        assert abs(ac + aa - 1) < 1e-8
        assert abs(ac - (0.5 + (x - red_mean(lambda u: u, x, L0, band))/(2*L0))) < 1e-8
    net = d1st(lambda z: bath(z, band)[1] - bath(z, band)[0], 0.0)/bath(0.0, band)[0]
    assert abs(net - 1) < 1e-6
assert abs(np.log(bath(3.0)[1]/bath(-3.0)[0])) < 1e-9
assert abs(np.log(bath(3.0, sloped)[1]/bath(-3.0, sloped)[0])) > 1e-2
alpha_sloped = -d1st(lambda z: np.log(bath(z, sloped)[0]), 0.0)
u_sloped = red_mean(lambda u: u, 0.0, L0, sloped)
assert abs(alpha_sloped - 0.5) > 1e-3
hot = bath(2.0, flat, 1.2)
hot_ratio = np.log(hot[0]/hot[1])
assert abs(hot_ratio + 2.0) > 1e-2

# Unequal force constants: balance holds with eta a free energy, alpha(0) is not 1/2
KO, KR, dd = 0.12, 0.08, 1.0
q = np.linspace(-3, 4, 14001)
VO, VR = 0.5*KO*q**2/kT, 0.5*KR*(q - dd)**2/kT
aO = np.exp(-VO); aO /= aO.sum()
aR = np.exp(-VR); aR /= aR.sum()
agap = lambda x: VR - VO + x - 0.5*np.log(KR/KO)
for x in (-4.0, 0.0, 3.0):
    assert abs(np.log((aO @ expit(-agap(x)))/(aR @ expit(agap(x)))) + x) < 1e-9
alpha_asym = -d1st(lambda z: np.log(aO @ expit(-agap(z))), 0.0)
wa = aO*expit(-agap(0.0))
assert abs(alpha_asym - (wa @ expit(agap(0.0)))/wa.sum()) < 1e-8
assert abs(alpha_asym - 0.5) > 1e-2

# Fourier pair, variance of sech(pi t), Fourier form of the rate
for tt in (0.0, 0.3, 1.1):
    val = mp.quad(lambda u: mp.cos(tt*u)/mp.cosh(u/2), mp.linspace(0, 90, 46))
    assert abs(val - mp.pi*mp.sech(mp.pi*tt)) < 1e-11
t = 0.002*np.arange(-7500, 7501)
sech = 1/np.cosh(np.pi*t)
assert abs((sech*t**2).sum()/sech.sum() - 0.25) < 1e-12
k_fourier = lambda x, L: 0.5*np.exp(-L/4 - x/2)*0.002*(np.exp(-L*t**2)*np.cos(x*t)*sech).sum()
c_fourier = lambda L: (np.exp(-L*t**2)*sech*t**2).sum()/(np.exp(-L*t**2)*sech).sum()
for L in (0.5, 8.0, L0):
    for x in (-L, -3.0, 0.0, 6.0):
        assert abs(np.log(k_fourier(x, L)) - ln_k(x, L)) < 1e-9
        assert abs(-d1st(lambda z: ln_k(z, L), x) - red_mean(expit, x, L)) < 1e-7
    assert abs(np.exp(ln_k(-L, L)) - 0.5) < 1e-11
# alpha(0), slope c by three roads, bounds
for L in (0.01, 0.1, 1.0, 8.0, L0, 200.0):
    assert abs(-d1st(lambda z: ln_k(z, L), 0.0) - 0.5) < 1e-9
    c_fd = -d2nd(lambda z: ln_k(z, L), 0.0, 0.02)
    c_var = (1 - red_mean(lambda u: u**2, 0.0, L)/(2*L))/(2*L)
    assert abs(c_fd/c_fourier(L) - 1) < 1e-4     # O(h^2) of the second difference
    assert abs(c_var/c_fourier(L) - 1) < 1e-9
    assert 0 < c_fd < min(0.25, 1/(2*L))
c0 = c_fourier(L0)
rem = lambda x: red_mean(expit, x, L0) - 0.5 - c0*x
assert abs(rem(2.0)/rem(1.0) - 8) < 0.3
# no inverted region, plateau; the single-level Marcus rate does invert
xs = np.linspace(-2*L0, 2*L0, 41)
lk = np.array([ln_k(x, L0) for x in xs])
assert np.all(np.diff(lk) < 0) and np.all(np.diff(lk) > -np.diff(xs))
assert -1e-3 < lk[0] < 0
assert np.any(np.diff(-(L0 + xs)**2/(4*L0)) > 0)

# Large-L series by symbolic algebra, then against numerical remainders
y, z = sp.symbols('y z')
ser = sp.series(1/sp.cosh(z), z, 0, 10).removeO()
Z = sum(ser.coeff(z, 2*n)*sp.factorial2(2*n - 1)*(y/2)**n for n in range(5))
Nn = sum(ser.coeff(z, 2*n)*sp.factorial2(2*n + 1)*(y/2)**n for n in range(5))
R = sp.Rational
assert sp.expand(sp.series(Nn/Z, y, 0, 5).removeO()
                 - (1 - y/2 + y**2/2 - R(3, 4)*y**3 + R(35, 24)*y**4)) == 0
assert [Z.coeff(y, n) for n in range(4)] == [1, -R(1, 4), R(5, 32), -R(61, 384)]
for L in (200.0, 400.0):
    yy = np.pi**2/L
    two_L_c = -2*L*d2nd(lambda s: ln_k(s, L), 0.0, 0.2)
    assert abs((two_L_c - (1 - yy/2 + yy**2/2 - 0.75*yy**3))/yy**4 - 35/24) < 4.5*yy
    ratio = np.exp(ln_k(0.0, L) + L/4)/np.sqrt(np.pi/(4*L))
    assert abs((ratio - (1 - yy/4 + 5*yy**2/32))/yy**3 + 61/384) < 0.3*yy

# Worked example
y0 = np.pi**2/L0
k0 = np.exp(ln_k(0.0, L0))
lead = np.sqrt(np.pi/(4*L0))*np.exp(-L0/4)
print(f"1 Ry = {Ry_eV:.5f} eV; hbar/Ry = {hbar/Ry_J:.5e} s")
print(f"T = {T:.0f} K; kT = {kT:.6e} Ry; Gamma = {Gamma:.0e} Ry")
print(f"K1, K2 = {K1}, {K2} Ry/bohr^2; d1, d2 = {d1}, {d2} bohr")
print(f"lam1, lam2 = {0.5*K1*d1**2:.4f}, {0.5*K2*d2**2:.4f} Ry")
print(f"lam = {lam:.4f} Ry = {lam*Ry_eV:.4f} eV")
print(f"gap std sqrt(2 lam kT) = {np.sqrt(2*lam*kT):.5f} Ry")
print(f"L = {L0:.4f}; y = pi^2/L = {y0:.5f}; exp(-L/4) = {np.exp(-L0/4):.5e}")
print(f"sqrt(4 pi L) = {np.sqrt(4*np.pi*L0):.4f}; J(0) = {k0*np.sqrt(4*np.pi*L0)*np.exp(L0/4):.5f}")
print(f"k0/Gamma = {k0:.5e}; leading term = {lead:.5e}")
print(f"k0/leading = {k0/lead:.5f}; series to y^1,2,3 = {1-y0/4:.5f}, "
      f"{1-y0/4+5*y0**2/32:.5f}, {1-y0/4+5*y0**2/32-61*y0**3/384:.5f}")
print(f"k0 = {k0*Gamma:.4e} Ry/hbar = {k0*Gamma*Ry_J/hbar:.4e} 1/s")
print(f"plateau Gamma/hbar = {Gamma*Ry_J/hbar:.4e} 1/s")
print(f"alpha_c(0) by finite difference = {-d1st(lambda s: ln_k(s, L0), 0.0):.9f}")
print(f"<u^2>_0 = {red_mean(lambda u: u**2, 0.0, L0):.5f} (pi^2 = {np.pi**2:.5f})")
print(f"c = {c0:.6f}; 1/(2L) = {1/(2*L0):.6f}; 2Lc = {2*L0*c0:.5f}")
partial = np.cumsum([1, -y0/2, y0**2/2, -0.75*y0**3, 35/24*y0**4])
print("2Lc series to y^1..y^4 = " + ", ".join(f"{v:.5f}" for v in partial[1:]))
print(f"d alpha_c/d eta = {c0/kT:.4f} 1/Ry = {c0/kT/Ry_eV:.4f} 1/V")
print(f"single-level 1/(2 lam) = {1/(2*lam):.4f} 1/Ry")
print(f"Tafel slope of k_red at 0 = {2*np.log(10)*kT:.5e} Ry/dec = "
      f"{2e3*np.log(10)*kT*Ry_eV:.2f} mV/dec")
for eta in (0.004, -0.004, -0.02, -0.06, -0.12):
    x = eta/kT
    kr, ko = np.exp(ln_k(x, L0)), np.exp(ln_k(x, L0, -1))
    print(f"eta = {eta:+.3f} Ry: x = {x:+.4f}, k_red/G = {kr:.5e}, k_ox/G = {ko:.5e}")
    print(f"  ln(kr/ko) = {np.log(kr/ko):+.4f}, <eps> = {kT*red_mean(lambda u: u, x, L0):+.5f} Ry")
    print(f"  alpha_c = {red_mean(expit, x, L0):.5f}, 1/2+cx = {0.5+c0*x:.5f}, "
          f"single level = {0.5+eta/(2*lam):.5f}")
x = -0.004/kT
print(f"eta = -0.004 Ry: ln(k_red/k0) = {ln_k(x, L0)-np.log(k0):.5f}, "
      f"-x/2 = {-x/2:.5f}, -x/2-cx^2/2 = {-x/2-c0*x*x/2:.5f}")
print(f"sloped band 1+0.5 tanh(eps/{w_band} Ry): <eps>_0 = {u_sloped*kT:.5e} Ry, "
      f"alpha_c(0) = {alpha_sloped:.5f}")
print(f"K_O, K_R = {KO}, {KR} Ry/bohr^2, d = {dd} bohr: alpha_c(0) = {alpha_asym:.5f}")
print(f"electrons at 1.2 T, x = 2: ln(k_red/k_ox) = {hot_ratio:.5f}")
print(f"level at kT, t = 1/Gamma: f(1-1/e) = {expit(-1.0)*(1-np.exp(-1)):.5f}")
print(f"  exact minus golden rule, Gamma/kT = 0.1, 0.05: {ea[0]:.5f}, {eb[0]:.5f}")
print(f"c at L = 0.01, 1, 8, 200: " + ", ".join(f"{c_fourier(L):.5f}" for L in (0.01, 1, 8, 200)))
print("all tests passed")
```

Running it gives:

```
1 Ry = 13.60569 eV; hbar/Ry = 4.83777e-17 s
T = 300 K; kT = 1.900087e-03 Ry; Gamma = 1e-08 Ry
K1, K2 = 0.02, 0.3 Ry/bohr^2; d1, d2 = 1.5, 0.5 bohr
lam1, lam2 = 0.0225, 0.0375 Ry
lam = 0.0600 Ry = 0.8163 eV
gap std sqrt(2 lam kT) = 0.01510 Ry
L = 31.5775; y = pi^2/L = 0.31255; exp(-L/4) = 3.72835e-04
sqrt(4 pi L) = 19.9202; J(0) = 2.93325
k0/Gamma = 5.48999e-05; leading term = 5.87993e-05
k0/leading = 0.93368; series to y^1,2,3 = 0.92186, 0.93713, 0.93228
k0 = 5.4900e-13 Ry/hbar = 1.1348e+04 1/s
plateau Gamma/hbar = 2.0671e+08 1/s
alpha_c(0) by finite difference = 0.500000000
<u^2>_0 = 7.71026 (pi^2 = 9.86960)
c = 0.013901; 1/(2L) = 0.015834; 2Lc = 0.87792
2Lc series to y^1..y^4 = 0.84372, 0.89257, 0.86967, 0.88359
d alpha_c/d eta = 7.3160 1/Ry = 0.5377 1/V
single-level 1/(2 lam) = 8.3333 1/Ry
Tafel slope of k_red at 0 = 8.75022e-03 Ry/dec = 119.05 mV/dec
eta = +0.004 Ry: x = +2.1052, k_red/G = 1.85808e-05, k_ox/G = 1.52520e-04
  ln(kr/ko) = -2.1052, <eps> = +0.00049 Ry
  alpha_c = 0.52926, 1/2+cx = 0.52926, single level = 0.53333
eta = -0.004 Ry: x = -2.1052, k_red/G = 1.52520e-04, k_ox/G = 1.85808e-05
  ln(kr/ko) = +2.1052, <eps> = -0.00049 Ry
  alpha_c = 0.47074, 1/2+cx = 0.47074, single level = 0.46667
eta = -0.020 Ry: x = -10.5258, k_red/G = 4.91924e-03, k_ox/G = 1.32004e-07
  ln(kr/ko) = +10.5258, <eps> = -0.00256 Ry
  alpha_c = 0.35466, 1/2+cx = 0.35368, single level = 0.33333
eta = -0.060 Ry: x = -31.5775, k_red/G = 5.00000e-01, k_ox/G = 9.66129e-15
  ln(kr/ko) = +31.5775, <eps> = -0.01175 Ry
  alpha_c = 0.09792, 1/2+cx = 0.06104, single level = 0.00000
eta = -0.120 Ry: x = -63.1550, k_red/G = 9.99945e-01, k_ox/G = 3.73341e-28
  ln(kr/ko) = +63.1550, <eps> = -0.06000 Ry
  alpha_c = 0.00003, 1/2+cx = -0.37792, single level = -0.50000
eta = -0.004 Ry: ln(k_red/k0) = 1.02178, -x/2 = 1.05258, -x/2-cx^2/2 = 1.02178
sloped band 1+0.5 tanh(eps/0.01 Ry): <eps>_0 = 1.07942e-03 Ry, alpha_c(0) = 0.49100
K_O, K_R = 0.12, 0.08 Ry/bohr^2, d = 1.0 bohr: alpha_c(0) = 0.55201
electrons at 1.2 T, x = 2: ln(k_red/k_ox) = -1.94521
level at kT, t = 1/Gamma: f(1-1/e) = 0.17000
  exact minus golden rule, Gamma/kT = 0.1, 0.05: 0.00687, 0.00345
c at L = 0.01, 1, 8, 200: 0.24754, 0.13934, 0.04277, 0.00244
all tests passed
```
